# Coupled plasmon and longitudinal-optical-phonon modes in a doped polar crystal

Suppose that a doped polar crystal is described by an optical phonon and a plasmon that know nothing of each other. In the model crystal evaluated below, doping can bring both frequencies to 0.0353 eV, and this description predicts two coincident modes. The coupled system instead has modes at 0.0243 and 0.0436 eV. At heavier doping the description keeps a longitudinal phonon at 0.0353 eV, although the long-wavelength lattice mode has moved to 0.0300 eV, the transverse frequency.

The error carries over to the interaction between electrons. In a GW calculation that includes lattice polarization, the screened interaction is $W=4\pi/(q^2\varepsilon)$, with $\varepsilon$ the total dielectric function. Its poles are the coupled modes. Adding an undoped phonon's attraction to a separately calculated plasmon term misplaces these poles and gives them wrong strengths.

## The model

Atomic units are used in the algebra, so the electron has charge $-1$. Fields vary as $e^{i(qz-\omega t)}$. The crystal is isotropic and has one infrared-active lattice mode:

- $N$ is the number of cells per volume, $M$ the reduced ionic mass, $Z$ the effective ionic charge and $u$ the relative ionic displacement.
- $n$ is the density of carriers in a parabolic band of mass $m$, and $x$ is their displacement.
- $\varepsilon_\infty$ is the constant response of the bound electrons. Its constancy requires all frequencies considered to lie well below the interband gap.

The transverse frequency $\omega_T$ is the lattice frequency at zero macroscopic field. A transverse wave has this property when retardation is neglected: its polarization has no divergence, so it creates no charge and no electrostatic field. Local fields inside a cell are absorbed in $\omega_T$ and $Z$.

The total polarization along $z$ is

$$P=\frac{\varepsilon_\infty-1}{4\pi}E+NZu-nx. \tag{1}$$

The last sign is negative because the carriers are electrons. Without external charge, $\nabla\cdot\mathbf D=0$. For a longitudinal wave this reads $iqD=0$, hence

$$D=E+4\pi P=\varepsilon E=0. \tag{2}$$

A mode with $E\ne0$ therefore requires $\varepsilon(\omega)=0$.

## First derivation: zeros of the dielectric function

**Response of the ions and carriers.** Newton's equation for the ions is $M\ddot u=-M\omega_T^2u+ZE$. Since $\ddot u=-\omega^2u$,

$$u=\frac{ZE}{M(\omega_T^2-\omega^2)}.$$

For carriers without collisions, $m\ddot x=-E$ gives $x=E/(m\omega^2)$. Inserting both displacements in (1) and using $\varepsilon=1+4\pi P/E$ gives

$$\varepsilon(\omega)=\varepsilon_\infty+\frac{4\pi NZ^2}{M(\omega_T^2-\omega^2)}-\frac{4\pi n}{m\omega^2}. \tag{3}$$

The carrier term treats the electrons as initially at rest. An electron moving with velocity $v_z$ feels the Doppler-shifted frequency $\omega-qv_z$, so $1/\omega^2$ must be replaced by an average over the Fermi sphere:

$$\left\langle\frac1{(\omega-qv_z)^2}\right\rangle
=\frac1{\omega^2}\left[1+\frac{2q\langle v_z\rangle}{\omega}+\frac{3q^2\langle v_z^2\rangle}{\omega^2}+\cdots\right].$$

By symmetry $\langle v_z\rangle=0$ and $\langle v_z^2\rangle=\langle v^2\rangle/3$. For a filled sphere, which requires a thermal energy well below the Fermi energy,

$$\langle v^2\rangle=\frac{\int_0^{v_F}v^4dv}{\int_0^{v_F}v^2dv}=\frac35v_F^2.$$

The leading correction factor is thus $1+\tfrac35(qv_F/\omega)^2$. Equation (3) requires $qv_F\ll\omega$. Because $v_F$ grows with doping, the limit $q\to0$ must be taken before the high-doping limit.

**The quadratic equation.** Define

$$\Omega^2=\frac{4\pi NZ^2}{M\varepsilon_\infty},\qquad
\omega_L^2=\omega_T^2+\Omega^2,\qquad
\omega_p^2=\frac{4\pi n}{m\varepsilon_\infty}.$$

Combining the first two terms of (3) yields

$$\frac{\varepsilon}{\varepsilon_\infty}
=\frac{\omega_L^2-\omega^2}{\omega_T^2-\omega^2}-\frac{\omega_p^2}{\omega^2}. \tag{4}$$

Without carriers the zero is $\omega_L$, which identifies it as the longitudinal frequency of the undoped crystal. At $\omega=0$ the lattice part gives $\varepsilon_0=\varepsilon_\infty\omega_L^2/\omega_T^2$.

With carriers, a common denominator gives

$$\frac{\varepsilon}{\varepsilon_\infty}
=\frac{\omega^2(\omega_L^2-\omega^2)-\omega_p^2(\omega_T^2-\omega^2)}{\omega^2(\omega_T^2-\omega^2)}.$$

Multiplying numerator and denominator by $-1$ and writing $y=\omega^2$,

$$\frac{\varepsilon}{\varepsilon_\infty}=\frac{Q(y)}{y(y-\omega_T^2)},\qquad
Q(y)=y^2-(\omega_L^2+\omega_p^2)y+\omega_p^2\omega_T^2. \tag{5}$$

The zeros are

$$\boxed{\omega_\pm^2=\frac12\left[\omega_L^2+\omega_p^2\pm
\sqrt{(\omega_L^2+\omega_p^2)^2-4\omega_p^2\omega_T^2}\right]}. \tag{6}$$

Replacing $\omega_T^2$ by $\omega_L^2-\Omega^2$ turns the expression under the root into $(\omega_L^2-\omega_p^2)^2+4\omega_p^2\Omega^2$. It is positive, so the branches never meet at nonzero doping.

**Where the branches lie.** Direct substitution gives

$$Q(\omega_T^2)=-\omega_T^2\Omega^2,\qquad
Q(\omega_L^2)=Q(\omega_p^2)=-\omega_p^2\Omega^2.$$

An upward parabola is negative only between its roots. Hence $\omega_-<\omega_T<\omega_L<\omega_+$ and $\omega_-<\omega_p<\omega_+$.

**High doping.** The coefficients of $Q$ give the sum and product of its roots:

$$\omega_+^2+\omega_-^2=\omega_L^2+\omega_p^2,\qquad
\omega_+^2\omega_-^2=\omega_p^2\omega_T^2. \tag{7}$$

Since $0<\omega_-^2<\omega_T^2$, the sum places $\omega_+^2$ between $\omega_p^2+\Omega^2$ and $\omega_p^2+\omega_L^2$. The product then gives

$$\frac{\omega_T^2}{1+\omega_L^2/\omega_p^2}<\omega_-^2<
\frac{\omega_T^2}{1+\Omega^2/\omega_p^2}.$$

Both bounds tend to $\omega_T^2$, which proves the limit. Using $\omega_-^2\to\omega_T^2$ in the sum gives $\omega_+^2\simeq\omega_p^2+\Omega^2$; the product then gives

$$\omega_-^2\simeq\omega_T^2\left(1-\frac{\Omega^2}{\omega_p^2}\right). \tag{8}$$

The approach is from below.

**Low doping.** Now $\omega_-<\omega_p\to0$, so the sum gives $\omega_+\to\omega_L$ and the product gives $\omega_-\simeq\omega_p\omega_T/\omega_L$. Equivalently, $\omega_-^2\simeq4\pi n/(m\varepsilon_0)$: the lower branch is a plasmon slow enough to be screened by the ions as well as by the bound electrons.

**Strength in the interaction.** The inverse of (5) tends to $1/\varepsilon_\infty$ at large $y$ and has poles at $y_\pm=\omega_\pm^2$. It can therefore be written as

$$\frac1\varepsilon=\frac1{\varepsilon_\infty}
\left[1+\frac{F_+\omega_+^2}{\omega^2-\omega_+^2}
+\frac{F_-\omega_-^2}{\omega^2-\omega_-^2}\right]. \tag{9}$$

Multiplying by $y-y_-$ and setting $y=y_-$ gives $F_-y_-=y_-(y_--\omega_T^2)/(y_--y_+)$. The other pole is treated in the same way:

$$F_-=\frac{\omega_T^2-\omega_-^2}{\omega_+^2-\omega_-^2},\qquad
F_+=\frac{\omega_+^2-\omega_T^2}{\omega_+^2-\omega_-^2}. \tag{10}$$

Both are positive and their sum is one. At $\omega=0$ the two mode terms in (9) are negative and cancel the background repulsion, as they must in a conductor at $q\to0$.

At low doping $F_-\to\omega_T^2/\omega_L^2$. At high doping (8) gives $\omega_T^2-\omega_-^2\simeq\omega_T^2\Omega^2/\omega_p^2$, while the denominator tends to $\omega_p^2$, so

$$F_-\simeq\frac{\omega_T^2\Omega^2}{\omega_p^4}. \tag{11}$$

The lower mode survives as a vibration but almost disappears from the long-wavelength $W$. This alone determines no pairing temperature, which also depends on finite wavevectors and on other couplings.

## Second derivation: two coupled oscillators

The field can be eliminated before any frequency is introduced. Equations (1) and (2) give $\varepsilon_\infty E+4\pi(NZu-nx)=0$, or

$$E=-\frac{4\pi}{\varepsilon_\infty}(NZu-nx). \tag{12}$$

Substitution in the two Newton equations gives

$$\ddot u=-\omega_L^2u+\frac{4\pi nZ}{M\varepsilon_\infty}x,\qquad
\ddot x=\frac{4\pi NZ}{m\varepsilon_\infty}u-\omega_p^2x.$$

In the first equation, the ions' own field has added $\Omega^2$ to $\omega_T^2$. To make the coupling symmetric, use $U=\sqrt{NM}\,u$ and $X=\sqrt{nm}\,x$, for which the kinetic energy per volume is $\tfrac12(\dot U^2+\dot X^2)$. Both coupling coefficients become

$$\frac{4\pi Z}{\varepsilon_\infty}\sqrt{\frac{Nn}{Mm}}=\Omega\omega_p,$$

and the equations of motion are

$$\begin{pmatrix}\ddot U\\ \ddot X\end{pmatrix}
=-\begin{pmatrix}\omega_L^2&-\Omega\omega_p\\-\Omega\omega_p&\omega_p^2\end{pmatrix}
\begin{pmatrix}U\\X\end{pmatrix}. \tag{13}$$

For a mode of frequency $\omega$, the determinant condition is

$$(\omega_L^2-\omega^2)(\omega_p^2-\omega^2)-\Omega^2\omega_p^2=0. \tag{14}$$

The constant term is $\omega_p^2(\omega_L^2-\Omega^2)=\omega_p^2\omega_T^2$. Expansion therefore gives $Q(\omega^2)=0$ and the same branches (6).

**Why the transverse frequency returns.** The potential energy belonging to (13) is

$$V=\tfrac12\omega_T^2U^2+\tfrac12(\Omega U-\omega_pX)^2. \tag{15}$$

The second square is the field energy $\varepsilon_\infty E^2/(8\pi)$, because (12) in the new variables reads $E=-\sqrt{4\pi/\varepsilon_\infty}\,(\Omega U-\omega_pX)$. At large $\omega_p$, a low-frequency motion must keep this square small, so $X\simeq(\Omega/\omega_p)U$. The carriers cancel the ionic field that had raised $\omega_T$ to $\omega_L$.

What remains is the spring energy $\tfrac12\omega_T^2U^2$ and the kinetic energy $\tfrac12(1+\Omega^2/\omega_p^2)\dot U^2$. Their ratio gives $\omega_-^2\simeq\omega_T^2/(1+\Omega^2/\omega_p^2)$, which agrees with (8) to leading order. The mode lies slightly below $\omega_T$ because the ions carry the inertia of the accompanying electrons.

**Ionic share.** The first row of (13) gives $X/U=(\omega_L^2-\omega_-^2)/(\Omega\omega_p)$ for the lower mode. Squaring and replacing $\Omega^2\omega_p^2$ by means of (14),

$$\frac{X^2}{U^2}=\frac{\omega_L^2-\omega_-^2}{\omega_p^2-\omega_-^2}.$$

The ionic share of the kinetic energy is therefore

$$\frac{U^2}{U^2+X^2}
=\frac{\omega_p^2-\omega_-^2}{\omega_L^2+\omega_p^2-2\omega_-^2}
=\frac{\omega_+^2-\omega_L^2}{\omega_+^2-\omega_-^2}, \tag{16}$$

where the last step uses the sum in (7). The share tends to zero at low doping and to one at high doping.

## What each derivation assumes

Both derivations assume linear response, constant $\varepsilon_\infty$, negligible collisions and $qv_F\ll\omega$. They differ in how far they can be extended.

The oscillator derivation requires one common displacement for all carriers. Friction could be added to its equations of motion, but the energy (15) describes only motion without loss. In return, it shows the character of each mode and the origin of the transverse limit. The dielectric derivation requires only that each part of the crystal have a linear response. A friction force $-m\dot x/\tau$, for example, replaces $\omega^2$ in the carrier term by $\omega(\omega+i/\tau)$. The condition $\omega\tau\gg1$ is then sufficient for the real branches (6), and it is needed when $\omega_p$ is close to $\omega_L$. The lower branch at high doping asks for less. The zero condition reads $\omega_T^2-\omega^2=(\omega_L^2-\omega^2)\,\omega(\omega+i/\tau)/\omega_p^2$. Setting $\omega\simeq\omega_T$ on the right gives $\operatorname{Im}\omega\simeq-\Omega^2/(2\omega_p^2\tau)$, and for $\omega_p\tau\gg1$ the real part still follows (8). Replacing $\omega_L^2-\omega^2$ by $\Omega^2$ in this step requires $\omega_T/(\omega_p^2\tau)\ll1$; this keeps the shift and the width small compared with the splitting $\omega_L-\omega_T$. If also $\Omega^2/(\omega_p^2\tau)\ll\omega_T$, the width is small compared with $\omega_T$. Under both conditions the mode stays sharp and near $\omega_T$, even for $\omega\tau<1$. The dielectric form also allows a different carrier response at finite $q$.

**Fixed wavevector.** Let $qv_F\gg\omega$ and $q\ll k_F$, with $k_F$ the Fermi wavevector. The carriers now adjust almost statically to a potential $\phi$. Their chemical potential stays uniform, so their density changes by $g\phi$, where $g=dn/dE_F$. From $n=k_F^3/(3\pi^2)$ and $E_F=k_F^2/(2m)$,

$$g=\frac{k_F^2/\pi^2}{k_F/m}=\frac{mk_F}{\pi^2}.$$

The induced charge is $-g\phi$. With lattice function $\varepsilon_{\rm lat}$ and external charge $\rho$, Poisson's equation is $q^2\varepsilon_{\rm lat}\phi=4\pi(\rho-g\phi)$. The carriers thus add $4\pi g/q^2=\varepsilon_\infty q_s^2/q^2$ to $\varepsilon$, where $q_s^2=4mk_F/(\pi\varepsilon_\infty)$. The zero condition becomes

$$(\omega_L^2-\omega^2)+\frac{q_s^2}{q^2}(\omega_T^2-\omega^2)=0,$$

with the solution

$$\omega^2=\omega_T^2+\frac{\Omega^2}{1+q_s^2/q^2}. \tag{17}$$

Since $q_s^2\propto n^{1/3}$, this mode also approaches $\omega_T$ with doping, but slowly and from above. Static carriers reduce the ionic field without cancelling it. Electrons with $v_z=\omega/q$ stay in phase with the wave and can absorb energy from it; (17) leaves out this damping. For $qv_F$ comparable with $\omega$, neither (6) nor (17) applies.

## A numerical case

The following are round model parameters, not those of a named material: $\omega_T=0.0300$ eV, cell volume 40 Å$^3$, $Z=2$, $M=40000$ electron masses, $m=0.10$ electron masses and $\varepsilon_\infty=10$. They give $\Omega=0.01857$ eV, so

$$\omega_L=\sqrt{0.0300^2+0.01857^2}\ \text{eV}=0.0353\ \text{eV}.$$

Frequencies in the table are in eV; the ionic share refers to the lower mode.

| $n$ (Å$^{-3}$) | $\omega_p$ | $\omega_-$ | $\omega_+$ | Ionic share | $F_-$ |
|---|---|---|---|---|---|
| $1.0\times10^{-7}$ | 0.0117 | 0.0098 | 0.0359 | 0.035 | 0.675 |
| $9.0\times10^{-7}$ | 0.0353 | 0.0243 | 0.0436 | 0.500 | 0.237 |
| $1.0\times10^{-5}$ | 0.1174 | 0.0296 | 0.1190 | 0.972 | 0.0018 |
| $1.0\times10^{-4}$ | 0.3713 | 0.0300 | 0.3718 | 0.997 | $1.6\times10^{-5}$ |

In the second row $\omega_p=\omega_L$, and (6) reduces to $\omega_\pm^2=\omega_L^2\pm\omega_L\Omega$. For the lower branch,

$$\omega_-=\sqrt{0.03528^2-0.03528\times0.01857}\ \text{eV}=0.0243\ \text{eV}.$$

Ions and carriers share the kinetic energy equally here.

In the last row, $\Omega^2/\omega_p^2=(0.01857/0.3713)^2=0.0025$. Equation (8) gives $0.0300\sqrt{1-0.0025}=0.02996$ eV, in agreement with the full root at this precision. The mode is almost entirely ionic, yet its strength in $1/\varepsilon$ is tiny. For comparison, the undoped phonon has strength $1-\omega_T^2/\omega_L^2=0.277$.

At this density the lower branch in (6) requires $q\ll\omega_-/v_F=0.0027$ Å$^{-1}$. At $q=0.020$ Å$^{-1}$ the carriers are instead nearly static. With $q_s=0.0588$ Å$^{-1}$, $q_s^2/q^2=8.64$ and (17) gives

$$\omega=\sqrt{0.0300^2+\frac{0.01857^2}{9.64}}\ \text{eV}=0.0306\ \text{eV}.$$

The zero of the real part of $\varepsilon$ that lies between $\omega_T$ and $\omega_L$, found with the quantum response of the Fermi sphere, is also 0.0306 eV; the real part has further zeros at higher frequency, which belong to the carriers. Within the model, raising the density tenfold lowers it to 0.0303 eV, still above $\omega_T$. The Fermi energy is then 3.6 eV, and a real band of this mass would hardly remain parabolic so far; the value only illustrates the trend of (17). Already in the last row of the table the Fermi energy is 0.79 eV, where a real band of this mass would usually be heavier at the Fermi level and $\omega_p$ lower than tabulated. In the first row it is only 0.008 eV, below the thermal energy at room temperature, and the density is near the point where real carriers bind to their donors at low temperature. The numerical output lists the modes at fixed wavevector together with the branches at all four densities.

## Table of computed values

```
Transverse frequency wT: 0.0300 eV
Cell volume: 40.0 angstrom^3; ionic charge Z: 2.0 e
Reduced mass M: 40000 m_e; band mass m: 0.10 m_e
Background constant eps_inf: 10.0 (no unit)
Ionic coupling frequency Omega: 0.01857 eV
Longitudinal frequency wL: 0.03528 eV
Static constant eps0 without carriers: 13.8301 (no unit)
Density n: 1.0000e-07 angstrom^-3; wp: 0.01174 eV
  lower branch: 0.009823 eV; upper branch: 0.035862 eV
  ionic kinetic share of lower mode: 0.03480 (no unit)
  strengths in 1/eps: F_low 6.7544e-01, F_high 0.324563 (no unit)
Density n: 9.0272e-07 angstrom^-3; wp: 0.03528 eV
  lower branch: 0.024283 eV; upper branch: 0.043586 eV
  ionic kinetic share of lower mode: 0.50000 (no unit)
  strengths in 1/eps: F_low 2.3687e-01, F_high 0.763126 (no unit)
Density n: 1.0000e-05 angstrom^-3; wp: 0.11742 eV
  lower branch: 0.029607 eV; upper branch: 0.118981 eV
  ionic kinetic share of lower mode: 0.97228 (no unit)
  strengths in 1/eps: F_low 1.7623e-03, F_high 0.998238 (no unit)
Density n: 1.0000e-04 angstrom^-3; wp: 0.37133 eV
  lower branch: 0.029962 eV; upper branch: 0.371795 eV
  ionic kinetic share of lower mode: 0.99747 (no unit)
  strengths in 1/eps: F_low 1.6449e-05, F_high 0.999984 (no unit)
Dilute limit of F_low, wT^2/wL^2: 0.72306 (no unit)
High-doping estimate of lower branch at 1.0e-04 angstrom^-3: 0.029962 eV
Fermi wavevector at this density: 0.14360 angstrom^-1
Wavevector w_low/vF at this density: 0.00274 angstrom^-1
Carrier-term correction at q*vF/w = 0.1: 0.00604 (no unit)
Fixed wavevector q: 0.020 angstrom^-1
  n 1.0e-04 angstrom^-3: qs 0.05878 angstrom^-1; w/(q*vF) 0.1398 (no unit)
    mode from static formula: 0.030590 eV; from full real part: 0.030602 eV
  n 1.0e-03 angstrom^-3: qs 0.08628 angstrom^-1; w/(q*vF) 0.0643 (no unit)
    mode from static formula: 0.030292 eV; from full real part: 0.030293 eV
```
